# Bulk softening ahead of the electronic Mott endpoint: a numerical check

```python
"""
Result under test: an electronic Mott endpoint whose field h is shifted
linearly by a uniform, non-fluctuating volume strain eps (h = g*eps)
has total bulk modulus
    K = K0 - g^2 chi / v0,
so K vanishes at T_c > T_el, while the fixed-strain electronic
susceptibility chi is still finite (it diverges only at T_el).
Symbols: K0 bare bulk modulus, mu shear modulus, v0 volume per site,
g coupling energy per unit strain, s order parameter (+1 insulator),
J mean-field electronic interaction, T_el = J/kB, k0 = K0*v0 in eV.
Energies in eV, volumes in nm^3, moduli in GPa, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve, minimize
from scipy.special import i0e, logsumexp

kB = const.k / const.e
GPA_NM3 = 1e9 * 1e-27 / const.e          # one GPa nm^3 in eV

K0, mu, v0, g, T_el = 200.0, 80.0, 0.025, 0.25, 400.0
J = kB * T_el
k0 = K0 * v0 * GPA_NM3
to_GPa = 1.0 / (v0 * GPA_NM3)            # eV per site -> GPa
T_c = T_el + g**2 / (kB * k0)
M0 = K0 + 4 * mu / 3
T_L = T_el + g**2 / (kB * M0 * v0 * GPA_NM3)


def K_formula(T):
    return K0 * (T - T_c) / (T - T_el)


# ---- 1. Quantum identity on a four-site Hubbard ring ----
# (trace over all electron numbers; half filling holds only on average)
def hubbard_ring_test():
    n_sites, n_modes = 4, 8
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign, one = np.diag([1.0, -1.0]), np.eye(2)
    ops = []
    for m in range(n_modes):
        op = np.eye(1)
        for j in range(n_modes):
            op = np.kron(op, sign if j < m else lower if j == m else one)
        ops.append(op)
    dim = 2**n_modes
    hop, X = np.zeros((dim, dim)), np.zeros((dim, dim))
    half = 0.5 * np.eye(dim)
    for i in range(n_sites):
        for spin in (0, 1):
            a, b = ops[2 * i + spin], ops[2 * ((i + 1) % n_sites) + spin]
            hop -= a.T @ b + b.T @ a
        up, dn = ops[2 * i], ops[2 * i + 1]
        X -= (up.T @ up - half) @ (dn.T @ dn - half)
    U, temp, stiff, coup = 6.0, 0.3, 10.0, 2.0   # in units of hopping

    def free_energy(eps):
        levels = np.linalg.eigvalsh(hop - (U + coup * eps) * X)
        el = -temp * logsumexp(-levels / temp)
        return el / n_sites + 0.5 * stiff * eps**2

    d = 2e-3
    K_num = (free_energy(d) - 2 * free_energy(0) + free_energy(-d)) / d**2
    E, V = np.linalg.eigh(hop - U * X)
    p = np.exp(-(E - E[0]) / temp)
    p /= p.sum()
    Xe = V.T @ X @ V
    dE = E[:, None] - E[None, :]
    same = np.abs(dE) < 1e-9
    weight = np.where(same, p[None, :] / temp,
                      (p[None, :] - p[:, None]) / np.where(same, 1.0, dE))
    mean = np.sum(p * np.diag(Xe))
    chi = (np.sum(Xe**2 * weight) - mean**2 / temp) / n_sites
    var = (np.sum(p * np.sum(Xe**2, axis=0)) - mean**2) / temp / n_sites
    K_kubo = stiff - coup**2 * chi
    assert abs(K_num - K_kubo) < 1e-4 * stiff
    assert var > 1.05 * chi              # equal-time variance is not chi
    return K_num, K_kubo, chi, var


ring = hubbard_ring_test()


# ---- 2. Mean-field endpoint: free energy by minimization ------------
def solve_u(T, h):
    """Stationary u = artanh(s) for T > T_el, where it is unique."""
    bound = (J + abs(h)) / (kB * T) + 1.0
    return brentq(lambda u: kB * T * u - J * np.tanh(u) - h,
                  -bound, bound, xtol=1e-16, rtol=1e-14)


def site_energy(T, s, u, h):
    entropy = np.log(2 * np.cosh(u)) - u * s
    return -0.5 * J * s**2 - h * s - kB * T * entropy


def f_total(T, eps):
    u = solve_u(T, g * eps)
    return 0.5 * k0 * eps**2 + site_energy(T, np.tanh(u), u, g * eps)


def K_numeric(T, eps=0.0, d=3e-5):
    second = f_total(T, eps + d) - 2 * f_total(T, eps) + f_total(T, eps - d)
    return second / d**2 * to_GPa


for T in (430.0, 450.0, 500.0, 600.0):
    assert abs(K_numeric(T) - K_formula(T)) < 2e-3 * K0
T_zero = brentq(lambda T: K_numeric(T), T_el + 15, T_el + 60, xtol=1e-6)
assert abs(T_zero - T_c) < 0.05
d = 1e-8
chi_c = np.tanh(solve_u(T_c, d)) / d     # response at fixed strain
assert abs(chi_c * g**2 / k0 - 1) < 1e-4

# no first-order jump above T_c; a double well just below it
grid = np.linspace(-0.02, 0.02, 401)
step = grid[1] - grid[0]
above = np.diff([f_total(T_c + 0.5, e) for e in grid], 2) / step**2
below = np.array([f_total(T_c - 0.5, e) for e in grid])
assert above.min() > 0 and abs(np.argmin(above) - 199) <= 1
assert below.min() < below[200] and abs(np.argmin(below) - 200) > 1


# ---- 3. Response at fixed pressure ---------------------------------
def s_fixed_pressure(T, field):
    def force(x):
        s, e = x[0], x[1] / 100
        return [(kB * T * np.arctanh(s) - J * s - g * e - field) / kB,
                (k0 * e - g * s) / g]
    return fsolve(force, [1e-4, 1e-4], xtol=1e-13)[0]


T_test = 450.0
chi_V = 1 / (kB * (T_test - T_el))
chi_p = s_fixed_pressure(T_test, 1e-6) / 1e-6
assert abs(chi_p / (chi_V / (1 - g**2 * chi_V / k0)) - 1) < 1e-3


# ---- 4. Critical isotherm and volume jump --------------------------
def pressure(T, eps, field0=0.0):
    s = np.tanh(solve_u(T, field0 + g * eps))
    return (g * s - k0 * eps) * to_GPa


p_small, p_large = pressure(T_c, -1e-4), pressure(T_c, -1e-3)
p_cubic = kB * T_c * k0**4 * 1e-12 / (3 * g**4) * to_GPa
assert abs(p_small / p_cubic - 1) < 0.02

T_use = 300.0


def joint(x):
    s, e = np.tanh(x[0]), x[1] / 100
    return 0.5 * k0 * e**2 + site_energy(T_use, s, x[0], g * e)


opt = minimize(joint, [0.8, 0.5], method="Nelder-Mead",
               options={"xatol": 1e-9, "fatol": 1e-16, "maxiter": 4000})
s_use = brentq(lambda s: s - np.tanh(T_c * s / T_use), 0.05, 1.0)
e_use = g * s_use / k0
assert abs(np.tanh(opt.x[0]) - s_use) < 1e-4
assert abs(opt.x[1] / 100 - e_use) < 1e-5

# ---- 5. Shear rigidity: relaxation at finite wavevector ------------
q = np.array([0.3, -0.7, 1.1])
strains = [0.5 * (np.outer(q, b) + np.outer(b, q)) for b in np.eye(3)]
A = np.array([[(K0 - 2 * mu / 3) * np.trace(a) * np.trace(b)
               + 2 * mu * np.sum(a * b) for b in strains] for a in strains])
b_vec = np.array([np.trace(a) for a in strains])
inverse_stiffness = b_vec @ np.linalg.solve(A, b_vec)
assert abs(inverse_stiffness * M0 - 1) < 1e-10
T_L_num = T_el + g**2 * inverse_stiffness / (kB * v0 * GPA_NM3)
K_at_TL = K_numeric(T_L_num, d=1e-5)
assert abs(K_at_TL + 4 * mu / 3) < 0.5 and T_el < T_L < T_c

# ---- 6. Shift exponent outside mean field: spherical model, gamma=2 -
y = np.linspace(-25, 70, 20001)
x = np.exp(y)
kernel = x * i0e(x)**3 * (y[1] - y[0])
W0 = kernel.sum()


def spherical_shift(w):                  # w is proportional to g^2
    drop = np.sum(kernel * -np.expm1(-w * x))
    return drop / (W0 - drop)


slope = np.log(spherical_shift(4e-8) / spherical_shift(1e-8)) / np.log(2)
assert abs(slope - 1) < 5e-3             # 2/gamma = 1; mean field gives 2

# ---- 7. Neglected effect: coupling to axial (volume-free) strain ----
g_ax = g / 3
C_bare = ((K0 - 2 * mu / 3) * np.ones((3, 3)) + 2 * mu * np.eye(3))
C_bare = C_bare * v0 * GPA_NM3
c_vec = g * np.ones(3) + g_ax * np.array([-1.0, -1.0, 2.0]) / 3


def K_hydrostatic(T):
    C = C_bare - np.outer(c_vec, c_vec) / (kB * (T - T_el))
    return to_GPa / np.sum(np.linalg.inv(C))


T_axial = brentq(K_hydrostatic, T_el + 5.123, T_el + 61.7, xtol=1e-9)
extra_axial = g_ax**2 / (3 * mu * v0 * GPA_NM3 * kB)
assert abs(T_axial - T_c - extra_axial) < 1e-4

# ---- 8. Neglected effect: adiabatic modulus at the endpoint ---------
line_slope = 0.0025                      # GPa/K, transition line
c_lat = 7.5 * kB                         # 2.5 atoms per metal site
h_slope = line_slope * g / K0            # field drift, eV/K


def entropy_site(T, eps):
    u = solve_u(T, h_slope * (T - T_c) + g * eps)
    s = np.tanh(u)
    spin = kB * (np.log(2 * np.cosh(u)) - u * s)
    return spin + s * h_slope + c_lat * np.log(T / T_c)


def adiabatic_pressure(eps):
    S0 = entropy_site(T_c, 0.0)
    T = brentq(lambda t: entropy_site(t, eps) - S0,
               T_c - 0.1, T_c + 0.1, xtol=1e-12, rtol=1e-14)
    return pressure(T, eps, h_slope * (T - T_c))


d = 1e-6
K_S_num = -(adiabatic_pressure(d) - adiabatic_pressure(-d)) / (2 * d)
c_V = c_lat + T_c * (k0 / g**2) * h_slope**2
K_S = T_c * v0 * GPA_NM3 * line_slope**2 / c_V
assert abs(K_S_num / K_S - 1) < 5e-3

# ---- 9. Neglected effects: fluctuations and anharmonicity ----------
gamma_ising = 1.237
x_coupling = g**2 / (k0 * kB * T_el)
shift_ising = T_el * x_coupling**(1 / gamma_ising)
K_prime = 4.0                            # rough typical dK/dp
soft_anh = K_prime * e_use

print("HUBBARD RING (4 sites, U=6, T=0.3, k0=10, g=2; hopping=1)")
print(f"stiffness from free energy      {ring[0]:.5f} hopping")
print(f"stiffness from Kubo formula     {ring[1]:.5f} hopping")
print(f"Kubo susceptibility per site    {ring[2]:.5f} 1/hopping")
print(f"variance/T per site             {ring[3]:.5f} 1/hopping")
print("INPUTS")
print(f"K0 = {K0:.0f} GPa, mu = {mu:.0f} GPa, v0 = {v0:.3f} nm^3")
print(f"g = {g:.2f} eV, T_el = {T_el:.0f} K, J = {1e3*J:.2f} meV")
print("ENDPOINT")
print(f"K0*v0                           {k0:.2f} eV")
print(f"g^2/(K0*v0)                     {1e3*g**2/k0:.3f} meV")
print(f"T_c - T_el                      {T_c-T_el:.2f} K")
print(f"T_c from formula                {T_c:.2f} K")
print(f"T_c from numerical zero of K    {T_zero:.2f} K")
print(f"fixed-strain chi at T_c         {chi_c:.1f} 1/eV")
for T in (600.0, 500.0, 450.0, 430.0):
    print(f"K at {T:.0f} K: formula {K_formula(T):.2f},"
          f" numerical {K_numeric(T):.2f} GPa")
print(f"chi fixed strain, 450 K         {chi_V:.1f} 1/eV")
print(f"chi fixed pressure, 450 K       {chi_p:.1f} 1/eV")
print("CRITICAL ISOTHERM (compression)")
print(f"p at strain 1e-4, numerical     {1e3*p_small:.5f} MPa")
print(f"p at strain 1e-4, cubic law     {1e3*p_cubic:.5f} MPa")
print(f"p at strain 1e-4, bare lattice  {1e3*K0*1e-4:.1f} MPa")
print(f"p at strain 1e-3, numerical     {1e3*p_large:.2f} MPa")
print(f"p at strain 1e-3, bare lattice  {1e3*K0*1e-3:.0f} MPa")
print("VOLUME JUMP AT 300 K")
print(f"order parameter s               {s_use:.4f}")
print(f"full volume jump                {200*e_use:.3f} percent")
print("SHEAR RIGIDITY")
print(f"K0 + 4 mu/3                     {M0:.1f} GPa")
print(f"T_L, zero of long-wave modulus  {T_L:.2f} K")
print(f"K at T_L, numerical             {K_at_TL:.1f} GPa")
print(f"long-wave modulus at T_c        {4*mu/3:.1f} GPa")
print(f"spherical-model shift exponent  {slope:.4f}")
print("NEGLECTED EFFECTS")
print(f"Ising exponent gamma used       {gamma_ising:.3f}")
print(f"T_c - T_el if amplitude is one  {shift_ising:.1f} K")
print(f"axial coupling assumed          {g_ax:.4f} eV")
print(f"extra rise of T_c from it       {T_axial-T_c:.2f} K")
print(f"dK/dp assumed                   {K_prime:.0f}")
print(f"K0 change over half the jump    {100*soft_anh:.1f} percent")
print(f"line slope assumed              {1e3*line_slope:.1f} MPa/K")
print(f"lattice heat capacity per site  {c_lat/kB:.1f} kB")
print(f"adiabatic K at T_c, formula     {K_S:.3f} GPa")
print(f"adiabatic K at T_c, numerical   {K_S_num:.3f} GPa")
print("every check passed")
```

Running it gives:

```
HUBBARD RING (4 sites, U=6, T=0.3, k0=10, g=2; hopping=1)
stiffness from free energy      9.95207 hopping
stiffness from Kubo formula     9.95207 hopping
Kubo susceptibility per site    0.01198 1/hopping
variance/T per site             0.12575 1/hopping
INPUTS
K0 = 200 GPa, mu = 80 GPa, v0 = 0.025 nm^3
g = 0.25 eV, T_el = 400 K, J = 34.47 meV
ENDPOINT
K0*v0                           31.21 eV
g^2/(K0*v0)                     2.003 meV
T_c - T_el                      23.24 K
T_c from formula                423.24 K
T_c from numerical zero of K    423.24 K
fixed-strain chi at T_c         499.3 1/eV
K at 600 K: formula 176.76, numerical 176.76 GPa
K at 500 K: formula 153.52, numerical 153.52 GPa
K at 450 K: formula 107.04, numerical 107.04 GPa
K at 430 K: formula 45.06, numerical 45.07 GPa
chi fixed strain, 450 K         232.1 1/eV
chi fixed pressure, 450 K       433.7 1/eV
CRITICAL ISOTHERM (compression)
p at strain 1e-4, numerical     0.01887 MPa
p at strain 1e-4, cubic law     0.01892 MPa
p at strain 1e-4, bare lattice  20.0 MPa
p at strain 1e-3, numerical     15.08 MPa
p at strain 1e-3, bare lattice  200 MPa
VOLUME JUMP AT 300 K
order parameter s               0.8200
full volume jump                1.314 percent
SHEAR RIGIDITY
K0 + 4 mu/3                     306.7 GPa
T_L, zero of long-wave modulus  415.16 K
K at T_L, numerical             -106.7 GPa
long-wave modulus at T_c        106.7 GPa
spherical-model shift exponent  1.0001
NEGLECTED EFFECTS
Ising exponent gamma used       1.237
T_c - T_el if amplitude is one  40.1 K
axial coupling assumed          0.0833 eV
extra rise of T_c from it       2.15 K
dK/dp assumed                   4
K0 change over half the jump    2.6 percent
line slope assumed              2.5 MPa/K
lattice heat capacity per site  7.5 kB
adiabatic K at T_c, formula     0.637 GPa
adiabatic K at T_c, numerical   0.637 GPa
every check passed
```
